# Does lawrencium prefer 7p to 6d? A radial Dirac calculation

**Question**

I have a radial Dirac–Kohn–Sham code for atoms. My exercise is to show that lawrencium prefers $7s^2\,7p_{1/2}$ to $7s^2\,6d$, that lutetium prefers $6s^2\,5d$ to $6s^2\,6p_{1/2}$, and that the lawrencium order reverses when $c\to\infty$.

In LDA, lutetium behaves. For lawrencium, however, the total energy of the $6d$ configuration comes out a few tenths of an eV too low, although the occupied $6d$ eigenvalue lies above the occupied $7p_{1/2}$ eigenvalue. Is my code wrong? Which comparison counts, and how do I take $c$ to infinity without numerical trouble?

**Answer**

Your LDA result need not be a bug: I get the same order. The total energies count, and the lawrencium gap is small enough for its sign to depend on the functional. Define

$$\Delta=E[ns^2(n-1)d_{3/2}]-E[ns^2np_{1/2}],$$

with $n=6$ for Lu and $n=7$ for Lr. Positive $\Delta$ means that $p_{1/2}$ is preferred. I assume free atoms, filled inner shells, a spherically averaged density and no spin polarization. The Breit interaction, quantum electrodynamic shifts and relativistic corrections to the functionals are left out.

### The radial equations

With the rest energy subtracted, the Hamiltonian is $c\,\boldsymbol\alpha\cdot\mathbf p+(\beta-1)mc^2+V$. Write the upper and lower parts of the spinor as $P\,\Omega_{\kappa m}/r$ and $iQ\,\Omega_{-\kappa m}/r$. Here $j=|\kappa|-\tfrac12$, while $l=\kappa$ for $\kappa>0$ and $l=-\kappa-1$ for $\kappa<0$. Thus $p_{1/2}$ has $\kappa=1$ and $d_{3/2}$ has $\kappa=2$. We need

$$\boldsymbol\sigma\cdot\mathbf p=-i\hbar\,\sigma_r\left(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{\hbar r}\right),$$

$$\boldsymbol\sigma\cdot\mathbf L\,\Omega_{\kappa m}=-\hbar(1+\kappa)\Omega_{\kappa m},\qquad \sigma_r\Omega_{\kappa m}=-\Omega_{-\kappa m}.$$

Since $(P/r)'=(P'-P/r)/r$, the term $-P/r$ cancels the 1 in $1+\kappa$:

$$\boldsymbol\sigma\cdot\mathbf p\,\frac{P}{r}\Omega_{\kappa m}=\frac{i\hbar}{r}\left(P'+\frac{\kappa}{r}P\right)\Omega_{-\kappa m}.$$

The same rule with $\kappa\to-\kappa$ and $P\to iQ$ gives $-\hbar(Q'-\kappa Q/r)\Omega_{\kappa m}/r$. The two rows are therefore

$$VP+\hbar c\left(-Q'+\frac{\kappa}{r}Q\right)=\varepsilon P,$$

$$\hbar c\left(P'+\frac{\kappa}{r}P\right)+(V-2mc^2)Q=\varepsilon Q.$$

### Taking $c$ to infinity in the matrix

Expand with real functions $\phi_i$:

$$P=\sum_i a_i\phi_i,\qquad Q=\frac{\hbar}{2mc}\sum_i b_i\chi_i,\qquad \chi_i=\phi_i'+\frac{\kappa}{r}\phi_i.$$

Let $S_{ij}=\int\phi_i\phi_j\,dr$, $V_{ij}=\int\phi_iV\phi_j\,dr$, $W_{ij}=\int\chi_iV\chi_j\,dr$ and $T_{ij}=(\hbar^2/2m)\int\chi_i\chi_j\,dr$.

Project the first equation on $\phi_i$. Integration by parts, with vanishing boundary terms, gives

$$\int\phi_i\left(-\chi_j'+\frac{\kappa}{r}\chi_j\right)dr=\int\chi_i\chi_j\,dr.$$

The prefactor is $\hbar c\cdot\hbar/(2mc)=\hbar^2/2m$, so

$$Va+Tb=\varepsilon Sa.$$

Project the second equation on $(\hbar/2mc)\chi_i$. Its first term becomes $Ta$. The rest-energy term has the factor $2mc^2\,\hbar^2/(4m^2c^2)=\hbar^2/2m$ and becomes $-Tb$. Hence

$$Ta+\left(\frac{\hbar^2}{4m^2c^2}W-T\right)b=\frac{\varepsilon}{2mc^2}Tb.$$

For a bound state $\varepsilon$ stays finite as $c\to\infty$. What remains is $T(a-b)=0$. For independent $\chi_i$ the matrix $T$ is positive definite, so $b=a$, and the first equation becomes

$$(V+T)a=\varepsilon Sa.$$

This is the radial Schrödinger problem, because

$$\int\chi_i\chi_j\,dr=\int\left[\phi_i'\phi_j'+\frac{\kappa}{r}(\phi_i\phi_j)'+\frac{\kappa^2}{r^2}\phi_i\phi_j\right]dr,$$

and integrating the middle term by parts gives $\kappa\int\phi_i\phi_j/r^2\,dr$. The centrifugal coefficient is then $\kappa(\kappa+1)=l(l+1)$ for both values of $j$. So do not insert a huge $c$: solve this smaller problem, set $Q=0$, and repeat the self-consistent cycle.

### Total energies, and why your eigenvalues mislead

Let $q_i$ be the occupations and $\rho=\sum_iq_i(P_i^2+Q_i^2)$ the number of electrons per unit radius. The potential energy is $V=V_{\rm nuc}+V_{\rm H}+v_{\rm xc}$. Each eigenvalue is $\varepsilon_i=t_i+\int(P_i^2+Q_i^2)V\,dr$, where $t_i$ is the expectation value of the Hamiltonian without $V$. Subtracting $\int\rho V\,dr$ from $\sum_iq_i\varepsilon_i$ leaves $\sum_iq_it_i$, and thus

$$E=\sum_iq_i\varepsilon_i-\int\rho V\,dr+\int\rho V_{\rm nuc}\,dr+E_{\rm H}+E_{\rm xc}.$$

Now change the occupations slightly. Because $V$ is the derivative of the potential part of $E$ with respect to the density,

$$dE=\sum_i\varepsilon_i\,dq_i+\sum_iq_i\varepsilon_i\,d\langle\psi_i|\psi_i\rangle.$$

The second sum vanishes because the orbitals stay normalized. Hence $\partial E/\partial q_i=\varepsilon_i$. Fill either valence orbital from the same closed-shell ion Lr$^+$, with $x$ running from 0 to 1. The energy of the ion cancels in the difference:

$$\Delta=\int_0^1[\varepsilon_d(x)-\varepsilon_p(x)]\,dx.$$

You compared the eigenvalues at $x=1$, whereas $\Delta$ needs the average over the filling. My LDA eigenvalues at $x=1$ are $-1.75$ eV for $6d_{3/2}$ and $-2.50$ eV for $7p_{1/2}$, a difference of $+0.76$ eV before rounding. The total energies give $\Delta=-0.29$ eV. The average of $\varepsilon_d-\varepsilon_p$ is therefore 1.05 eV below its final value, so the $6d$ level must rise more during filling. Its mean radius is 161 pm, against 235 pm for $7p_{1/2}$. A stronger repulsion from its own, more compact density is a likely reason, though I have not isolated that term.

### Replacing the exchange energy

In LDA the valence electron's repulsion from its own density is not fully cancelled. This does not explain the order. The uncancelled part, half the Coulomb self-repulsion plus the Slater exchange of the orbital's own unpolarized density, is 1.27 eV for $6d_{3/2}$ and 0.83 eV for $7p_{1/2}$, so removing it alone would lower $6d$ further. To see how much the order depends on the treatment of exchange as a whole, evaluate the full exchange integrals. "Exact exchange" below means this: all exchange, but no correlation. It is not an exact total energy.

For electrons in subshells $a$ and $b$, expand the Coulomb interaction in multipoles $L$. The radial factor is

$$G^L_{ab}=\frac{e^2}{4\pi\varepsilon_0}\iint f(r)f(r')\frac{r_<^L}{r_>^{L+1}}\,dr\,dr',$$

with $f=P_aP_b+Q_aQ_b$. The angular factor is a squared matrix element of a spherical tensor of rank $L$. By the Wigner–Eckart theorem, its sum over all magnetic quantum numbers is $(2j_a+1)(2j_b+1)\Lambda^L_{ab}$, where

$$\Lambda^L_{ab}=\begin{pmatrix}j_a&L&j_b\\ \tfrac12&0&-\tfrac12\end{pmatrix}^2$$

if $l_a+l_b+L$ is even, and zero otherwise. Dividing by the number of pairs of states, $(2j_a+1)(2j_b+1)$, gives an average exchange energy $-\sum_L\Lambda^L_{ab}G^L_{ab}$ per electron pair.

For closed shells $a,b$ and one valence electron $v$,

$$E_{\rm x}=-\frac12\sum_{a,b}q_aq_b\sum_L\Lambda^L_{ab}G^L_{ab}-\sum_aq_a\sum_L\Lambda^L_{av}G^L_{av}-\frac12G^0_{vv}.$$

The first factor $\tfrac12$ removes double counting. The last term cancels the valence electron's self-repulsion, which enters $E_{\rm H}$ as $+\tfrac12G^0_{vv}$.

### The numbers

I expanded the orbitals in Gaussians times $r^{l+1}$, with exponents in ratio 2, on a logarithmic grid of 800 points. The nucleus is a Gaussian charge of rms radius $(0.836A^{1/3}+0.570)$ fm, with assumed mass numbers $A=175$ for Lu and 266 for Lr. LDA, here Slater exchange with VWN correlation, was iterated to self-consistency for each configuration and each choice of $c$. The other energies use those LDA orbitals. PBE0 takes one quarter exact exchange, three quarters PBE exchange, and PBE correlation.

Gaps $\Delta$ in eV:

| Energy | Lu | Lu, $c=\infty$ | Lr | Lr, $c=\infty$ |
|---|---:|---:|---:|---:|
| LDA | −0.96 | −2.06 | −0.29 | −2.72 |
| PBE | −0.83 | −1.89 | −0.18 | −2.52 |
| PBE0 | −0.71 | −1.83 | −0.04 | −2.52 |
| exact exchange | −0.10 | −1.41 | +0.61 | −2.27 |

Exact exchange gives the complete pattern you were asked for: $p_{1/2}$ in Lr, $d$ in Lu, and $d$ in Lr at infinite $c$. The other three put $6d$ lower in real Lr, so with them there is no order to reverse. The PBE0 margin of 0.04 eV, obtained on LDA orbitals, is too thin to fix its sign. With the spherical, spin-unpolarized LDA used here, the exercise as worded cannot be done.

Nor does the last row settle the matter alone. It omits correlation, and its orbitals do not minimize its own energy. Of the 0.90 eV by which the Lr gap moves from LDA, 0.25 eV comes from dropping VWN correlation and 0.65 eV from replacing Slater exchange. Adding PBE correlation back, which the table gives as $\Delta_{\rm PBE}+4(\Delta_{\rm PBE0}-\Delta_{\rm PBE})$, yields $+0.39$ eV for Lr and $-0.33$ eV for Lu, still on LDA orbitals. The Lu margin of 0.10 eV is especially thin.

The difference between the elements is steadier. With exact exchange,

$$\Delta_{\rm Lr}-\Delta_{\rm Lu}=0.606-(-0.098)=0.704\ \text{eV}.$$

LDA, PBE and PBE0 give 0.67, 0.65 and 0.67 eV. The Lr gap itself varies by 0.90 eV across the table, but this difference varies by only 0.05 eV. Much of the functional dependence is thus common to both atoms.

That suggests a calibration. The measured Lu gap is roughly $-0.5$ eV. Adding about 0.7 eV gives roughly $+0.2$ eV for Lr, in favour of $7p_{1/2}$. This assumes that the remaining error is also common to both atoms. The four energies share their orbitals and several omissions, so their small spread is not an error bar.

### What relativity does to the two levels

The relativistic change of the Lr gap is $-0.29-(-2.72)=+2.42$ eV in LDA, using unrounded gaps, and $+2.88$ eV with exact exchange. The corresponding Lu changes are 1.09 and 1.31 eV.

To see where the level shifts come from, first put the Dirac operator into the self-consistent potential of the $c=\infty$ atom. Call the resulting change of eigenvalue direct. Then switch to the relativistic self-consistent potential and call the further change indirect. In LDA for Lr,

$$7p_{1/2}:\quad -2.24+2.09=-0.16\ \text{eV},$$

$$6d_{3/2}:\quad -2.05+3.77=+1.72\ \text{eV},$$

where the sums were formed before rounding. The sizes of the two parts depend on the order of these steps. In the order used here, the direct effect lowers both levels by similar amounts. The difference arises mainly in the indirect part, which nearly cancels the gain of $7p_{1/2}$ and more than cancels that of $6d_{3/2}$. So the two occupied LDA eigenvalues cross mainly because $6d_{3/2}$ rises, not because $7p_{1/2}$ falls. These are end-point eigenvalues again: their relative shift, $1.72+0.16=1.88$ eV, is only part of the 2.42 eV change of the gap, and the LDA total energies themselves are not reordered.

The $7s$ mean radius, taken in the $7p$ configuration, shrinks from 210 to 177 pm. Stronger screening by contracted inner and $s$ shells would explain the rise of $6d$, but the split does not assign the shift to individual shells. The indirect part also contains the response of the valence electron's own density.

Spin–orbit coupling is the smaller part. In LDA total energies, $7p_{3/2}$ lies 1.11 eV above $7p_{1/2}$, and $6d_{5/2}$ lies 0.65 eV above $6d_{3/2}$. Weighting each level by its $2j+1$ states puts the $p$ mean $\tfrac46(1.107)=0.74$ eV above $p_{1/2}$, and the $d$ mean $\tfrac6{10}(0.645)=0.39$ eV above $d_{3/2}$. The gap between the means is

$$-0.29+0.39-0.74=-0.64\ \text{eV}.$$

Spin–orbit splitting thus contributes about 0.35 eV of the 2.42 eV change, if these means stand for the levels without splitting. That contribution is still larger than the calibrated estimate of the Lr gap, so the choice of $7p_{1/2}$ may well depend on it.

For your write-up, I would present the exact-exchange row as the demonstration, with its omissions stated, and show the LDA failure beside it. The preference for $6d$ at infinite $c$ is the firmer half of the result: all four energies give it, by more than 2 eV.
